# Saturation field of a triangular moire antiferromagnet, with its first correction: a numerical check

```python
"""
Result under test: the classical triangular antiferromagnet made by a
half-filled Hubbard model saturates at B_s = 18 t^2 / (U g mu_B).
t: hopping, U: on-site repulsion, J = 4 t^2/U: exchange per bond,
S = 1/2: spin, g: factor in the full Zeeman splitting g mu_B B.
V: neighbour repulsion, phi: spin-dependent hopping phase.
Energies are in meV, fields in T, lengths in nm, temperatures in K.
"""
import numpy as np
from itertools import combinations
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize

t, U, g = 1.0, 50.0, 10.0
period, dielectric, T_cryo, T_cold = 8.0, 10.0, 1.6, 0.1
mu_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
k_B = const.k / const.e * 1e3
S = 0.5
J = 4 * t**2 / U
zeeman = g * mu_B
B_s = 9 * J * S / zeeman
DIRS = ((1, 0), (0, 1), (-1, -1))   # three bond directions, sum zero


def directed_bonds(L1, L2):
    """Pairs (start, end) on a periodic triangular cluster."""
    return [(x * L2 + y, ((x + dx) % L1) * L2 + (y + dy) % L2)
            for x in range(L1) for y in range(L2) for dx, dy in DIRS]


def hopping_matrix(n, bonds, phase):
    """Entry (i, j) multiplies c_i^dagger c_j."""
    T = np.zeros((n, n), dtype=complex)
    for j, i in bonds:
        T[i, j] += -t * np.exp(1j * phase)
        T[j, i] += -t * np.exp(-1j * phase)
    return T


def one_flip_levels(T_up, T_dn, repulsion, V=0.0, bonds=(), count=1):
    """Hubbard levels with n-1 up and one down electron on n sites.
    The fully polarised state has energy zero."""
    n = len(T_up)
    H_up = np.zeros((n, n), dtype=complex)
    for hole in range(n):
        for j in range(n):
            if j != hole:
                crossed = abs(hole - j) - 1
                H_up[j, hole] = T_up[hole, j] * (-1) ** crossed
    pair = repulsion * (1 - np.eye(n))
    for i, j in bonds:
        pair[i, j] -= V
        pair[j, i] -= V
    H = np.kron(H_up, np.eye(n)) + np.kron(np.eye(n), T_dn)
    H += np.diag(pair.ravel())
    if np.max(np.abs(H.imag)) < 1e-14:
        H = H.real
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


def pair_equation(L, phase):
    """Energy gain W(q) of one flip from 1 = U <1/(U+W+Delta)>."""
    k = 2 * np.pi * np.arange(L) / L
    kx, ky = [a.ravel() for a in np.meshgrid(k, k, indexing="ij")]

    def band(px, py, ph):
        return -2 * t * sum(np.cos(px * dx + py * dy - ph)
                            for dx, dy in DIRS)
    delta = (band(kx[:, None] + kx, ky[:, None] + ky, -phase)
             - band(kx, ky, phase)[None, :])
    x = np.full(L * L, U)
    for _ in range(60):
        new = x * U * np.mean(1 / (x[:, None] + delta), axis=1)
        change = np.max(np.abs(new - x))
        x = new
        if change < 1e-12:
            break
    assert change < 1e-10
    return x - U, kx, ky


# Exchange constant from two Hubbard sites
T2 = np.array([[0, -t], [-t, 0]], dtype=complex)
J_two_site = -one_flip_levels(T2, T2, U)[0]
assert abs(J_two_site / J - 1) < 5e-3   # next order is 4 t^2/U^2

# Classical energy minimisation on 36 sites, in units of J
bonds36 = directed_bonds(6, 6)
adj = np.zeros((36, 36))
for i, j in bonds36:
    adj[i, j] += 1
    adj[j, i] += 1
assert np.all(adj.sum(axis=1) == 6)
rng = np.random.default_rng(4)


def classical_minimum(h):
    def energy(v):
        v = v.reshape(36, 3)
        r = np.linalg.norm(v, axis=1)[:, None]
        n = v / r
        field = S**2 * (adj @ n)
        E = 0.5 * np.sum(n * field) - h * S * n[:, 2].sum()
        grad = field.copy()
        grad[:, 2] -= h * S
        grad -= n * np.sum(n * grad, axis=1)[:, None]
        return E, (grad / r).ravel()
    best = None
    for _ in range(8):
        res = minimize(energy, rng.normal(size=108), jac=True,
                       method="L-BFGS-B",
                       options=dict(maxiter=5000, maxfun=8000,
                                    ftol=1e-15, gtol=1e-9))
        if best is None or res.fun < best.fun:
            best = res
    v = best.x.reshape(36, 3)
    m = np.mean(v[:, 2] / np.linalg.norm(v, axis=1))
    return best.fun / 36, m


classical = []
for ratio in (0.5, 0.95, 1.02):
    h = ratio * 9 * S
    e_site, m = classical_minimum(h)
    M = min(h / 3, 3 * S)
    bound = 2 * ((M**2 - 3 * S**2) / 4 - h * M / 6)
    assert abs(e_site - bound) < 1e-6
    assert abs(m - min(ratio, 1)) < 2e-3
    classical.append((ratio, m))


# Quantum spin clusters, in units of J
def spin_levels(L1, L2):
    n, bonds, levels = L1 * L2, directed_bonds(L1, L2), {}
    for up in range(n + 1):
        states = [sum(1 << i for i in c)
                  for c in combinations(range(n), up)]
        index = {s: a for a, s in enumerate(states)}
        H = np.zeros((len(states), len(states)))
        for a, s in enumerate(states):
            for i, j in bonds:
                if (s >> i & 1) == (s >> j & 1):
                    H[a, a] += 0.25
                else:
                    H[a, a] -= 0.25
                    H[index[s ^ (1 << i) ^ (1 << j)], a] += 0.5
        levels[up - n / 2] = np.linalg.eigvalsh(H)
    return levels


def magnetisation(levels, B, T):
    top = max(levels)
    sz = np.concatenate([np.full(len(e), m) for m, e in levels.items()])
    E = J * np.concatenate(list(levels.values())) - zeeman * B * sz
    w = np.exp(-(E - E.min()) / (k_B * T))
    return np.sum(w * sz) / np.sum(w) / top


spin9, spin12 = spin_levels(3, 3), spin_levels(3, 4)
E_pol = spin9[4.5][0]
h_quantum = max((E_pol - e[0]) / (4.5 - m)
                for m, e in spin9.items() if m < 4.5)
assert abs(h_quantum - 9 * S) < 1e-9
m_Bs9, m_Bs12 = [magnetisation(c, B_s, T_cryo) for c in (spin9, spin12)]
m_1T9, m_1T12 = [magnetisation(c, 1.0, T_cryo) for c in (spin9, spin12)]
assert max(abs(m_Bs9 - m_Bs12), abs(m_1T9 - m_1T12)) < 0.03
m_cold = magnetisation(spin9, 1.0, T_cold)
assert m_cold > 0.999

# Pair equation against Hubbard diagonalisation with fermion signs
bonds9 = directed_bonds(3, 3)
for phase in (0.0, 0.3):
    ed = -one_flip_levels(hopping_matrix(9, bonds9, phase),
                          hopping_matrix(9, bonds9, -phase), U)[0]
    assert abs(ed - pair_equation(3, phase)[0].max()) < 1e-9

# Charge fluctuations to all orders for one flipped spin
W, qx, qy = pair_equation(24, 0.0)
best = np.argmax(W)
gamma = 2 * sum(np.cos(qx[best] * dx + qy[best] * dy) for dx, dy in DIRS)
assert abs(gamma + 3) < 1e-9
W_exact = W[best]
mesh_shift = abs(W_exact - pair_equation(12, 0.0)[0].max())
assert mesh_shift < 1e-8
second, fourth = 18 * t**2 / U, 162 * t**4 / U**3
assert abs(W_exact - second - fourth) < 0.05 * fourth

# Spin-dependent hopping phases
phases = np.radians(np.arange(0, 61, 5))
gains = np.array([pair_equation(24, p)[0].max() for p in phases])
lam = np.array([-6 * min(np.cos(2 * p + 2 * np.pi * n / 3)
                         for n in range(3)) for p in phases])
assert np.max(np.abs(gains / (J * S * (6 + lam)) - 1)) < 0.05
worst = np.argmax(gains)
B_phase = gains[worst] / zeeman

# Neighbour repulsion of point charges, unscreened by gates.
# With V between nearest neighbours only, three-sublattice charge order
# replaces one carrier per site above V = U/3. The fields and the limit
# on V below assume that the long-range Coulomb tail, which is not in
# this Hamiltonian, keeps the uniform state stable. One flip tests the
# hop cost U - V, not that stability.
V = (const.e / (4 * np.pi * const.epsilon_0 * dielectric
                * period * 1e-9)) * 1e3
B_V_formula = 18 * t**2 / ((U - V) * zeeman)
B_V_both_formula = 24 * t**2 / ((U - V) * zeeman)
B_with_V = []
for phase in (0.0, np.pi / 6):
    level = one_flip_levels(hopping_matrix(36, bonds36, phase),
                            hopping_matrix(36, bonds36, -phase),
                            U, V, bonds36)[0]
    B_with_V.append(-level / zeeman)
# remaining difference is of relative order 10 t^2/(U-V)^2
assert abs(B_with_V[0] / B_V_formula - 1) < 0.02
assert abs(B_with_V[1] / B_V_both_formula - 1) < 0.02
V_limit = U - 18 * t**2 / zeeman
t_limit = np.sqrt(U * zeeman / 18)

# Orbital flux through one triangle at the saturation field
area = np.sqrt(3) / 4 * (period * 1e-9) ** 2
flux_phase = const.e * B_s * area / const.hbar
T3 = hopping_matrix(3, [(0, 1), (1, 2), (2, 0)], flux_phase / 3)
low = one_flip_levels(T3, T3, U, count=2)
chiral = (low[1] - low[0]) / 2
chiral_formula = 6 * np.sqrt(3) * t**3 * np.sin(flux_phase) / U**2
assert abs(chiral / chiral_formula - 1) < 0.03
flux_bound = 6 * chiral / second

assert B_s < 1.0

print(f"hopping t = {t:.1f} meV")
print(f"repulsion U = {U:.1f} meV")
print(f"g-factor = {g:.1f}")
print(f"Bohr magneton = {mu_B:.6f} meV/T")
print(f"Zeeman splitting per tesla = {zeeman:.4f} meV/T")
print(f"exchange J = 4t^2/U = {J:.4f} meV")
print(f"J from two Hubbard sites = {J_two_site:.5f} meV")
print(f"J / k_B = {J / k_B:.3f} K")
print(f"saturation splitting 9JS = {9 * J * S:.4f} meV")
print(f"saturation field B_s = {B_s:.4f} T")
print(f"largest t for B_s = 1 T = {t_limit:.3f} meV")
for ratio, m in classical:
    print(f"classical m/m_sat at B/B_s = {ratio:.2f}: {m:.4f}")
print(f"quantum 9-site saturation splitting = {h_quantum:.4f} J")
print(f"one-flip Hubbard gain W = {W_exact:.6f} meV")
print(f"fourth-order term 162t^4/U^3 = {fourth:.6f} meV")
print(f"one-flip Hubbard field = {W_exact / zeeman:.4f} T")
print(f"mesh shift of W, 12x12 to 24x24 = {mesh_shift:.1e} meV")
print(f"worst scanned hopping phase = {np.degrees(phases[worst]):.0f} deg")
print(f"field at worst phase, V = 0: {B_phase:.4f} T")
print(f"moire period = {period:.1f} nm")
print(f"dielectric constant = {dielectric:.1f}")
print(f"unscreened neighbour repulsion V = {V:.2f} meV")
print(f"largest V for 1 T, uniform state assumed = {V_limit:.2f} meV")
print(f"one-flip field with V, formula = {B_V_formula:.4f} T")
print(f"one-flip field with V, Hubbard 36 sites = {B_with_V[0]:.4f} T")
print(f"one-flip field with V and 30 deg, formula = {B_V_both_formula:.4f} T")
print(f"one-flip field with V and 30 deg, Hubbard = {B_with_V[1]:.4f} T")
print(f"flux phase per triangle at B_s = {flux_phase:.5f} rad")
print(f"chiral shift on one triangle = {chiral:.3e} meV")
print(f"bound on relative flux shift = {100 * flux_bound:.3f} %")
print(f"cryostat temperature = {T_cryo:.1f} K")
print(f"m/m_sat at B_s, 1.6 K, 9 sites = {m_Bs9:.4f}")
print(f"m/m_sat at B_s, 1.6 K, 12 sites = {m_Bs12:.4f}")
print(f"m/m_sat at 1 T, 1.6 K, 9 sites = {m_1T9:.4f}")
print(f"m/m_sat at 1 T, 1.6 K, 12 sites = {m_1T12:.4f}")
print(f"cluster shift at B_s = {abs(m_Bs12 - m_Bs9):.4f}")
print(f"cluster shift at 1 T = {abs(m_1T12 - m_1T9):.4f}")
print(f"m/m_sat at 1 T, {T_cold:.1f} K, 9 sites = {m_cold:.6f}")
print("finished without a failed check")
```

Output:

```
hopping t = 1.0 meV
repulsion U = 50.0 meV
g-factor = 10.0
Bohr magneton = 0.057884 meV/T
Zeeman splitting per tesla = 0.5788 meV/T
exchange J = 4t^2/U = 0.0800 meV
J from two Hubbard sites = 0.07987 meV
J / k_B = 0.928 K
saturation splitting 9JS = 0.3600 meV
saturation field B_s = 0.6219 T
largest t for B_s = 1 T = 1.268 meV
classical m/m_sat at B/B_s = 0.50: 0.5000
classical m/m_sat at B/B_s = 0.95: 0.9500
classical m/m_sat at B/B_s = 1.02: 1.0000
quantum 9-site saturation splitting = 4.5000 J
one-flip Hubbard gain W = 0.361292 meV
fourth-order term 162t^4/U^3 = 0.001296 meV
one-flip Hubbard field = 0.6242 T
mesh shift of W, 12x12 to 24x24 = 7.1e-15 meV
worst scanned hopping phase = 30 deg
field at worst phase, V = 0: 0.8332 T
moire period = 8.0 nm
dielectric constant = 10.0
unscreened neighbour repulsion V = 18.00 meV
largest V for 1 T, uniform state assumed = 18.90 meV
one-flip field with V, formula = 0.9718 T
one-flip field with V, Hubbard 36 sites = 0.9750 T
one-flip field with V and 30 deg, formula = 1.2957 T
one-flip field with V and 30 deg, Hubbard = 1.3013 T
flux phase per triangle at B_s = 0.02619 rad
chiral shift on one triangle = 1.082e-04 meV
bound on relative flux shift = 0.180 %
cryostat temperature = 1.6 K
m/m_sat at B_s, 1.6 K, 9 sites = 0.5932
m/m_sat at B_s, 1.6 K, 12 sites = 0.5925
m/m_sat at 1 T, 1.6 K, 9 sites = 0.8477
m/m_sat at 1 T, 1.6 K, 12 sites = 0.8472
cluster shift at B_s = 0.0007
cluster shift at 1 T = 0.0005
m/m_sat at 1 T, 0.1 K, 9 sites = 1.000000
finished without a failed check
```
